**Half-wave and quarter-wave thickness of a ringing film**

A film with a free front surface, sound speed v and lowest resonance f has thickness d = v/(2f) if its back is free and d = v/(4f) if its back is rigidly clamped. The program asserts both conditions against finite-element modes, and follows the modes of a spring-backed film as the spring stiffens from the free towards the clamped case. A time-domain wave simulation confirms that the displacement echo is upright at a free back and inverted at a clamped one, and that its size for real backings is r = (Z − Zs)/(Z + Zs), where Z and Zs are the impedances of film and backing. Complex roots of the boundary determinant confirm that the ringing frequency follows the half-wave rule for Zs < Z and the quarter-wave rule for Zs > Z in the three backings tried. For a 32 GHz line from an aluminium film with rough typical parameters, the output shows 100 nm for a free back and 50 nm for a clamped one. It also shows how far bond stiffness, a surface oxide, crystal texture and heating move these values, and how far a displacement readout does so on sapphire when a stress of fixed amplitude drives the front. Uniform heating is found not to drive the second line of a free film, so a missing second line does not prove that the back is clamped.

## Numerical check

```python
"""
Result under test: a film with a free front surface has its lowest oscillating
thickness resonance f at d = v/(2f) when its back is free, and at d = v/(4f)
when its back is rigidly clamped.  One measured f thus gives two thicknesses
that differ by a factor of two.

Symbols: d thickness, v longitudinal sound speed, rho density, C = rho v^2,
k = 2 pi f / v, x = k d (phase across the film), Z = rho v (impedance),
q = Z_backing / Z_film, r = displacement echo factor at the back.
Time dependence exp(-i omega t): a decaying mode has Im x < 0.
"""
import numpy as np
import mpmath as mp
from scipy.constants import giga, nano
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar


def film_modes(clamped=False, spring=0.0, front_mass=0.0, n=300):
    """Finite-element modes with d = v = C = 1; returns x values and shapes."""
    h = 1.0 / n
    stiff = np.zeros((n + 1, n + 1))
    mass = np.zeros((n + 1, n + 1))
    for j in range(n):
        stiff[j:j + 2, j:j + 2] += np.array([[1, -1], [-1, 1]]) / h
        mass[j:j + 2, j:j + 2] += np.array([[2, 1], [1, 2]]) * h / 6
    stiff[-1, -1] += spring
    mass[0, 0] += front_mass
    if clamped:
        stiff, mass = stiff[:-1, :-1], mass[:-1, :-1]
    w, shapes = eigh(stiff, mass, subset_by_index=[0, 3])
    if clamped:
        shapes = np.vstack([shapes, np.zeros(4)])
    return np.sqrt(np.maximum(w, 0)), shapes


def simulated_echo(z_film, z_back, n=200):
    """Follow a pulse in time; compare surface motion one round trip apart."""
    z = np.concatenate([np.full(n, z_film), np.full(4 * n, z_back)])
    node_mass = 0.5 * (np.append(z, 0) + np.insert(z, 0, 0))
    p = np.arange(5 * n + 1) / n
    u_old = np.where(p < 1, np.sin(np.pi * p)**2 * (1 + 0.5 * p), 0.0)

    def acceleration(u):
        stress = z * np.diff(u)
        return (np.append(stress, 0) - np.insert(stress, 0, 0)) / node_mass

    surface = [u_old[0]]
    u = u_old + 0.5 * acceleration(u_old)
    for _ in range(4 * n - 1):
        surface.append(u[0])
        u, u_old = 2 * u - u_old + acceleration(u), u
    first, second = np.array(surface[:2 * n]), np.array(surface[2 * n:])
    factor = first @ second / (first @ first)
    assert np.max(np.abs(second - factor * first)) < 1e-6
    return factor


def boundary_matrix(x, q):
    """Unknowns: cosine and sine in film, outgoing wave in the backing.
    Rows: front stress, displacement match, stress match at the back."""
    c, s = mp.cos(x), mp.sin(x)
    return mp.matrix([[0, 1, 0], [c, s, -1], [-s, c, -1j * q]])


def surface_velocity(x, q):
    """Velocity amplitude for a fixed stress amplitude on the front."""
    return float(abs(mp.lu_solve(boundary_matrix(x, q),
                                 mp.matrix([1, 0, 0]))[0]))


# ---- inputs: rough typical values for an aluminium film ----
f = 32 * giga
v, rho = 6400.0, 2700.0
C, Z, k = rho * v**2, rho * v, 2 * np.pi * f / v
d_free, d_clamped = v / (2 * f), v / (4 * f)
print(f"measured frequency: {f/giga:.1f} GHz")
print(f"film sound speed: {v:.0f} m/s, density: {rho:.0f} kg/m3")
print(f"film modulus C: {C/giga:.1f} GPa, impedance: {Z/1e6:.2f} MPa s/m")
print(f"wavelength in film: {v/f/nano:.1f} nm")
print(f"thickness if back free: {d_free/nano:.1f} nm")
print(f"thickness if back clamped: {d_clamped/nano:.1f} nm")

# ---- ideal backs: modes computed from the elastic equations ----
x_free, shape_free = film_modes()
x_clamp, shape_clamp = film_modes(clamped=True)
assert x_free[0] < 1e-2
assert np.allclose(x_free[1:], np.pi * np.arange(1, 4), rtol=1e-4)
assert np.allclose(x_clamp, np.pi * (np.arange(4) + 0.5), rtol=1e-4)
f_fe_free = x_free[1] * v / (2 * np.pi * d_free)
f_fe_clamp = x_clamp[0] * v / (2 * np.pi * d_clamped)
assert abs(f_fe_free / f - 1) < 1e-4 and abs(f_fe_clamp / f - 1) < 1e-4
print(f"finite-element f, free film of {d_free/nano:.0f} nm: "
      f"{f_fe_free/giga:.3f} GHz")
print(f"finite-element f, clamped film of {d_clamped/nano:.0f} nm: "
      f"{f_fe_clamp/giga:.3f} GHz")
same = v / (2 * np.pi * d_clamped) / giga
print(f"one {d_clamped/nano:.0f} nm film: free {x_free[1]*same:.2f} GHz, "
      f"clamped {x_clamp[0]*same:.2f} GHz")
print(f"second line / first line: free {x_free[2]/x_free[1]:.3f}, "
      f"clamped {x_clamp[1]/x_clamp[0]:.3f}")

# ---- continuous path from free to clamped through a spring ----
print("spring-backed film: Kd/C, then kd/(pi/2) of two lowest modes")
previous = x_free[:2]
for beta in (0.1, 1.0, 10.0, 100.0):
    xs = film_modes(spring=beta)[0][:2]
    assert np.all(np.abs(xs*np.sin(xs) - beta*np.cos(xs)) < 1e-3*(1 + beta))
    assert np.all(xs > previous) and np.all(xs < x_clamp[:2])
    previous = xs
    print(f"  {beta:6.1f}  {2*xs[0]/np.pi:.3f}  {2*xs[1]/np.pi:.3f}")

# ---- echo sign for the two ideal backs ----
echo_free = simulated_echo(1.0, 1e-9)
echo_clamp = simulated_echo(1.0, 1e9)
assert abs(echo_free - 1) < 1e-6 and abs(echo_clamp + 1) < 1e-6
print(f"simulated echo factor: free {echo_free:+.4f}, "
      f"clamped {echo_clamp:+.4f}")

# ---- real backings (rough density in kg/m3 and speed in m/s) ----
backings = {"sapphire": (3980.0, 11100.0),
            "fused silica": (2200.0, 5950.0),
            "acrylic polymer": (1180.0, 2700.0)}
for name, (rho_b, v_b) in backings.items():
    q = rho_b * v_b / Z
    r = (1 - q) / (1 + q)
    assert abs(simulated_echo(Z, rho_b * v_b) - r) < 1e-7
    real_part = np.pi / 2 if q > 1 else np.pi
    predicted = real_part + 0.5j * np.log(abs(r))
    guess = mp.mpc(1.4, -0.3) if q > 1 else mp.mpc(2.9, -0.5)
    root = complex(mp.findroot(lambda x: mp.det(boundary_matrix(x, q)), guess))
    assert abs(root - predicted) < 1e-8
    span = (1.0, 2.2) if q > 1 else (2.4, 3.9)
    peak = minimize_scalar(lambda x: -surface_velocity(x, q), bounds=span,
                           method="bounded", options={"xatol": 1e-7}).x
    assert abs(peak - real_part) < 1e-3
    quality = root.real / (2 * abs(root.imag))
    print(f"{name}: density {rho_b:.0f} kg/m3, speed {v_b:.0f} m/s")
    print(f"  impedance {rho_b*v_b/1e6:.2f} MPa s/m, Zs/Z {q:.3f}, "
          f"echo {r:+.3f}")
    print(f"  kd = {root.real:.4f} {root.imag:+.4f}i, Q = {quality:.2f}, "
          f"thickness {root.real/k/nano:.1f} nm")

# ---- neglected effect: peak read from displacement, sapphire backing ----
q_sapphire = np.prod(backings["sapphire"]) / Z
x_disp = minimize_scalar(lambda x: -surface_velocity(x, q_sapphire) / x,
                         bounds=(1.2, 1.9), method="bounded").x
assert 1.25 < x_disp < np.pi / 2
print(f"sapphire, displacement peak at fixed front stress: kd = {x_disp:.3f}, "
      f"thickness {x_disp/k/nano:.1f} nm")

# ---- neglected effect: finite bond stiffness to a rigid back ----
print(f"stiffness scale C k: {C*k:.2e} N/m3")
for bond in (1e18, 1e19, 1e20):
    d_bond = np.arctan(bond / (C * k)) / k
    x_check = film_modes(spring=bond * d_bond / C)[0][0]
    assert abs(x_check / (k * d_bond) - 1) < 1e-4
    print(f"bond stiffness {bond:.0e} N/m3: thickness {d_bond/nano:.1f} nm")

# ---- neglected effect: surface oxide acting as added mass ----
oxide, rho_oxide = 3 * nano, 3000.0
load = oxide * rho_oxide / rho
d_ox_free = (np.pi - np.arctan(k * load)) / k
d_ox_clamp = (np.pi / 2 - np.arctan(k * load)) / k
x1 = film_modes(front_mass=load / d_ox_free)[0][1]
x2 = film_modes(clamped=True, front_mass=load / d_ox_clamp)[0][0]
assert abs(x1 / (k * d_ox_free) - 1) < 1e-4
assert abs(x2 / (k * d_ox_clamp) - 1) < 1e-4
print(f"oxide {oxide/nano:.1f} nm, density {rho_oxide:.0f} kg/m3: metal "
      f"{d_ox_free/nano:.1f} nm free, {d_ox_clamp/nano:.1f} nm clamped")

# ---- neglected effects: crystal texture and laser heating ----
c11, c12, c44 = 107 * giga, 61 * giga, 28 * giga
v100 = np.sqrt(c11 / rho)
v111 = np.sqrt((c11 + 2 * c12 + 4 * c44) / (3 * rho))
n111 = np.ones(3) / np.sqrt(3)
christoffel = ((c11 - c44) * np.diag(n111**2) + c44 * np.eye(3)
               + (c12 + c44) * (np.outer(n111, n111) - np.diag(n111**2)))
assert abs(np.sqrt(np.linalg.eigvalsh(christoffel)[-1] / rho) / v111 - 1) < 1e-9
print(f"elastic constants c11, c12, c44: {c11/giga:.0f}, {c12/giga:.0f}, "
      f"{c44/giga:.0f} GPa")
print(f"speed along [100] {v100:.0f} m/s, along [111] {v111:.0f} m/s")
print(f"clamped thickness: [100] {v100/(4*f)/nano:.1f} nm, "
      f"[111] {v111/(4*f)/nano:.1f} nm")
rise, slope = 30.0, -1.5e-4
print(f"heating by {rise:.0f} K at {slope:.1e} per K: "
      f"speed and thickness change {100*rise*slope:.2f} %")

# ---- which lines of a free film does heating drive? ----
uniform_free = shape_free[-1] - shape_free[0]
uniform_clamp = shape_clamp[-1] - shape_clamp[0]
even_ratio = abs(uniform_free[2] / uniform_free[1])
clamp_ratio = abs(uniform_clamp[1] / uniform_clamp[0])
assert even_ratio < 1e-6 and abs(clamp_ratio - 1) < 1e-3
print(f"uniform heating, drive of line 2 / line 1: free {even_ratio:.4f}, "
      f"clamped {clamp_ratio:.4f}")
depth = 15 * nano
a = d_free / depth
drive = [quad(lambda s: n*np.pi*np.sin(n*np.pi*s)*np.exp(-a*s), 0, 1)[0]
         for n in (1, 2)]
middle = (np.arange(300) + 0.5) / 300
fe_drive = np.exp(-a * middle) @ np.diff(shape_free, axis=0)
assert abs(abs(fe_drive[2] / fe_drive[1]) / (drive[1] / drive[0]) - 1) < 1e-3
ringing = drive[1] / drive[0] * (x_free[1] / x_free[2])**2
print(f"heating depth {depth/nano:.0f} nm, free film: drive ratio "
      f"{drive[1]/drive[0]:.2f}")
print(f"  displacement amplitude of line 2 / line 1, no heat diffusion: {ringing:.2f}")

print("finished without a failed check")
```

Output:

```
measured frequency: 32.0 GHz
film sound speed: 6400 m/s, density: 2700 kg/m3
film modulus C: 110.6 GPa, impedance: 17.28 MPa s/m
wavelength in film: 200.0 nm
thickness if back free: 100.0 nm
thickness if back clamped: 50.0 nm
finite-element f, free film of 100 nm: 32.000 GHz
finite-element f, clamped film of 50 nm: 32.000 GHz
one 50 nm film: free 64.00 GHz, clamped 32.00 GHz
second line / first line: free 2.000, clamped 3.000
spring-backed film: Kd/C, then kd/(pi/2) of two lowest modes
     0.1  0.198  2.020
     1.0  0.548  2.181
    10.0  0.910  2.741
   100.0  0.990  2.970
simulated echo factor: free +1.0000, clamped -1.0000
sapphire: density 3980 kg/m3, speed 11100 m/s
  impedance 44.18 MPa s/m, Zs/Z 2.557, echo -0.438
  kd = 1.5708 -0.4132i, Q = 1.90, thickness 50.0 nm
fused silica: density 2200 kg/m3, speed 5950 m/s
  impedance 13.09 MPa s/m, Zs/Z 0.758, echo +0.138
  kd = 3.1416 -0.9904i, Q = 1.59, thickness 100.0 nm
acrylic polymer: density 1180 kg/m3, speed 2700 m/s
  impedance 3.19 MPa s/m, Zs/Z 0.184, echo +0.689
  kd = 3.1416 -0.1865i, Q = 8.42, thickness 100.0 nm
sapphire, displacement peak at fixed front stress: kd = 1.456, thickness 46.3 nm
stiffness scale C k: 3.47e+18 N/m3
bond stiffness 1e+18 N/m3: thickness 8.9 nm
bond stiffness 1e+19 N/m3: thickness 39.4 nm
bond stiffness 1e+20 N/m3: thickness 48.9 nm
oxide 3.0 nm, density 3000 kg/m3: metal 96.7 nm free, 46.7 nm clamped
elastic constants c11, c12, c44: 107, 61, 28 GPa
speed along [100] 6295 m/s, along [111] 6488 m/s
clamped thickness: [100] 49.2 nm, [111] 50.7 nm
heating by 30 K at -1.5e-04 per K: speed and thickness change -0.45 %
uniform heating, drive of line 2 / line 1: free 0.0000, clamped 1.0000
heating depth 15 nm, free film: drive ratio 2.58
  displacement amplitude of line 2 / line 1, no heat diffusion: 0.65
finished without a failed check
```
